# How Large Is Small-Polaron Mobility in a Memory Oxide?: a program that tests the result

```python
"""Small-polaron mobility in an oxide: mu = e a^2 Gamma / (k T).

Gamma = nu exp(-E/kT) is the hop rate to EACH of six cubic neighbours,
a the hop length, nu the prefactor, E the barrier, T the temperature.
lam = 4E is the reorganization energy used to size neglected effects.
Energies are in eV, lengths in cm, fields in V/cm unless labelled.
The parameters are round values, roughly in the regime of holes in SiO2.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import eval_laguerre, ive

rng = np.random.default_rng(12)
k_ev = const.k / const.e
hbar_ev = const.hbar / const.e
a = 0.3e-7
nu = 1.0e13
E = 0.2
T = 300.0
kT = k_ev * T
lam = 4 * E


def mobility(temperature, barrier=E):
    thermal = k_ev * temperature
    return a**2 * nu * np.exp(-barrier / thermal) / thermal


gamma = nu * np.exp(-E / kT)
D = a**2 * gamma
mu = mobility(T)
assert 0.5e-4 < mu < 2e-4

# Random walk with exponential waiting times; time unit 1/Gamma, length a.
walkers, max_hops, duration = 40000, 75, 5.0
times = np.cumsum(rng.exponential(1 / 6, (walkers, max_hops)), axis=1)
assert times[:, -1].min() > duration
happened = times < duration
direction = rng.integers(0, 6, (walkers, max_hops))
msd = 0.0
for axis in range(3):
    step = (direction == 2 * axis).astype(int) - (direction == 2 * axis + 1)
    msd += np.mean(np.sum(step * happened, axis=1) ** 2)
D_walk = msd / (6 * duration)
assert abs(D_walk - 1) < 0.02  # statistical error is about 0.4 percent


# Drift from numerically located crossings of two displaced parabolas.
def crossing_barrier(energy_drop):
    def gap(q):
        return lam * q**2 - (lam * (q - 1) ** 2 - energy_drop)
    q_cross = brentq(gap, -5, 5, xtol=1e-14)
    return lam * q_cross**2


def drift_velocity(field):
    drop = field * a
    forward = nu * np.exp(-crossing_barrier(drop) / kT)
    backward = nu * np.exp(-crossing_barrier(-drop) / kT)
    return a * (forward - backward)


def field_factor(field):
    x = field * a / (2 * kT)
    return np.sinh(x) / x * np.exp(-(field * a) ** 2 / (4 * lam * kT))


mu_drift = drift_velocity(1e3) / 1e3
assert abs(mu_drift / mu - 1) < 1e-5
fields = [1e6, 5e6, 1e7]
for field in fields:
    direct = drift_velocity(field) / (mu * field)
    assert abs(direct / field_factor(field) - 1) < 1e-8

# Apparent activation energy of mobility by finite difference.
T1, T2 = T - 0.1, T + 0.1
slope = -(np.log(mobility(T2)) - np.log(mobility(T1)))
slope /= 1 / (k_ev * T2) - 1 / (k_ev * T1)
assert abs(slope - (E - kT)) < 1e-6
E_for_target = brentq(lambda b: mobility(T, b) - 1e-4, 0.1, 0.4)


# Quantum nuclei: thermal sum of squared diagonal vibrational overlaps.
# The factor assumes one final level per quantum. For a stiff mode it
# depends on the level broadening and is only an order of magnitude.
def overlap_sum(quantum):
    S = lam / quantum
    n = np.arange(400)
    weights = -np.expm1(-quantum / kT) * np.exp(-n * quantum / kT)
    return np.sum(weights * (np.exp(-S / 2) * eval_laguerre(n, S)) ** 2)


def tunnelling_factor(quantum):
    classical = np.exp(-lam / (4 * kT)) / np.sqrt(4 * np.pi * lam * kT)
    return overlap_sum(quantum) / quantum / classical


soft_mode = 2 * np.pi * hbar_ev * nu
stiff_mode = 0.13
for quantum in (soft_mode, stiff_mode):
    S, y = lam / quantum, quantum / (2 * kT)
    z = S / np.sinh(y)
    closed = np.exp(z - S / np.tanh(y)) * ive(0, z)
    assert abs(overlap_sum(quantum) / closed - 1) < 1e-7
assert abs(tunnelling_factor(0.005) - 1) < 0.02  # classical limit

# Coupling for which the weak-coupling prefactor equals nu.
J = np.sqrt(nu * hbar_ev * np.sqrt(4 * np.pi * lam * kT) / (2 * np.pi))


def lower_surface(q):
    levels = np.array([[lam * q**2, J], [J, lam * (q - 1) ** 2]])
    return np.linalg.eigvalsh(levels)[0]


well = minimize_scalar(lower_surface, bounds=(-0.3, 0.4), method="bounded")
barrier_ad = lower_surface(0.5) - well.fun
assert abs(barrier_ad - (lam / 4 - J + J**2 / lam)) < 1e-7
lowering = lam / 4 - barrier_ad


# Site disorder: hop rates in units of Gamma, and the resistor network.
def relative_rate(delta):
    return np.exp(-delta / (2 * kT) - delta**2 / (4 * lam * kT))


def network_factor(site_energy):
    size = site_energy.size
    index = np.arange(size).reshape(site_energy.shape)
    e_flat = site_energy.ravel()
    p = np.exp(-e_flat / kT)
    rows, cols, vals = [], [], []
    source = np.zeros(size)
    i = index.ravel()
    for axis in range(3):
        j = np.roll(index, -1, axis).ravel()
        g = p * relative_rate(e_flat[j] - e_flat)
        rows += [i, j, i, j]
        cols += [i, j, j, i]
        vals += [g, g, -g, -g]
        if axis == 0:
            gx, jx = g, j
            np.add.at(source, i, -g)
            np.add.at(source, j, g)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(size, size)).tocsc()
    u = np.zeros(size)
    u[1:] = spsolve(matrix[1:, 1:], source[1:])
    g_eff = np.mean(gx * (1 + u - u[jx]))
    assert 1 / np.mean(1 / gx) <= g_eff * (1 + 1e-9)
    assert g_eff <= np.mean(gx) * (1 + 1e-9)
    return g_eff / np.mean(p)


def stationary(generator):
    system = generator.copy()
    system[-1, :] = 1
    right = np.zeros(len(system))
    right[-1] = 1
    return np.linalg.solve(system, right)


def master_factor(site_energy, drop):
    size = site_energy.size
    index = np.arange(size).reshape(site_energy.shape)
    e_flat = site_energy.ravel()
    W = np.zeros((size, size))
    jumps = np.zeros(size)
    for axis in range(3):
        target = np.roll(index, -1, axis).ravel()
        for i, j in enumerate(target):
            delta = e_flat[j] - e_flat[i] - (drop if axis == 0 else 0)
            up, down = relative_rate(delta), relative_rate(-delta)
            W[j, i] += up
            W[i, i] -= up
            W[i, j] += down
            W[j, j] -= down
            if axis == 0:
                jumps[i] += up
                jumps[j] -= down
    return stationary(W) @ jumps / (drop / kT)


sigma = 0.05
small = rng.normal(0, sigma, (3, 3, 3))
small_network = network_factor(small)
small_master = master_factor(small, 1e-4 * kT)
assert abs(small_master / small_network - 1) < 2e-3
samples = np.array([network_factor(rng.normal(0, sigma, (12, 12, 12)))
                    for _ in range(8)])
disorder = samples.mean()
assert disorder < 1


# Side traps: explicit steady state of a ring of three hosts and one trap.
def trap_factor(fraction, depth):
    return 1 / (1 + fraction * np.exp(depth / kT))


def ring_with_trap(depth, drop):
    W = np.zeros((4, 4))
    forward, backward = relative_rate(-drop), relative_rate(drop)
    for i in range(3):
        W[(i + 1) % 3, i] += forward
        W[(i - 1) % 3, i] += backward
    W[3, 0] = 1.0
    W[0, 3] = np.exp(-depth / kT)
    W -= np.diag(W.sum(axis=0))
    return stationary(W)[:3].sum() * (forward - backward) / (drop / kT)


ring_value = ring_with_trap(0.1, 1e-3 * kT)
assert abs(ring_value / trap_factor(1 / 3, 0.1) - 1) < 1e-5
trap_depth, trap_fraction = 0.4, 1e-5
half_fraction = np.exp(-trap_depth / kT)
assert abs(trap_factor(half_fraction, trap_depth) - 0.5) < 1e-12

film = 5e-7
transit = film / drift_velocity(1e6)
hot_T = 358.0
band_scale = a**2 / hbar_ev

print(f"hop length a = {a * 1e7:.2f} nm")
print(f"barrier E = {E:.3f} eV")
print(f"prefactor nu per neighbour = {nu:.2e} 1/s")
print(f"temperature T = {T:.1f} K")
print(f"thermal energy kT = {kT:.6f} eV")
print(f"ratio E/kT = {E / kT:.4f} (no unit)")
print(f"Boltzmann factor = {np.exp(-E / kT):.4e} (no unit)")
print(f"hop rate per neighbour = {gamma:.4e} 1/s")
print(f"mean dwell time = {1e12 / (6 * gamma):.2f} ps")
print(f"vibration time 1/nu = {1e12 / nu:.3f} ps")
print(f"diffusion coefficient D = {D:.4e} cm2/s")
print(f"simulated D / (a^2 Gamma) = {D_walk:.4f} (no unit)")
print(f"mobility prefactor = {a**2 * nu / kT:.4f} cm2/Vs")
print(f"mobility at 300 K = {mu:.4e} cm2/Vs")
print(f"mobility at 300 K, SI = {mu * 1e-4:.4e} m2/Vs")
print(f"mobility from weak-field drift = {mu_drift:.4e} cm2/Vs")
print(f"mobility if nu is total escape prefactor = {mu / 6:.3e} cm2/Vs")
print(f"band-transport scale e a^2/hbar = {band_scale:.3f} cm2/Vs")
print(f"apparent activation of mobility = {slope:.4f} eV")
print(f"mobility factor for 0.05 eV change = {np.exp(0.05 / kT):.3f}")
print(f"barrier giving 1e-4 cm2/Vs = {E_for_target:.4f} eV")
print(f"mobility at {hot_T:.0f} K = {mobility(hot_T):.4e} cm2/Vs")
print(f"ratio of mobilities 358 K/300 K = {mobility(hot_T) / mu:.3f}")
print(f"reorganization energy lambda = {lam:.3f} eV")
for field in fields:
    print(f"at {field / 1e6:.0f} MV/cm: eFa = {field * a:.3f} eV, "
          f"x = {field * a / (2 * kT):.3f}, "
          f"v/(mu F) = {field_factor(field):.3f}")
print(f"film thickness = {film * 1e7:.1f} nm")
print(f"drift time across film at 1 MV/cm = {transit * 1e9:.3f} ns")
print(f"soft mode quantum h nu = {soft_mode:.5f} eV")
print(f"soft mode tunnelling factor = {tunnelling_factor(soft_mode):.3f}")
print(f"stiff mode quantum (rough) = {stiff_mode:.3f} eV")
print(f"stiff mode tunnelling factor (rough) = {tunnelling_factor(stiff_mode):.2f}")
print(f"coupling J matching nu = {J:.5f} eV")
print(f"adiabatic barrier lowering, isolated pair = {lowering:.5f} eV")
print(f"rate factor from this lowering = {np.exp(lowering / kT):.3f}")
print(f"site disorder sigma = {sigma:.3f} eV")
print(f"disorder mobility factor, mean = {disorder:.3f} (8 samples)")
print(f"disorder factor, sample spread = {samples.std(ddof=1):.3f}")
print(f"mobility with disorder = {mu * disorder:.3e} cm2/Vs")
print(f"small lattice: network factor = {small_network:.5f}")
print(f"small lattice: master-equation factor = {small_master:.5f}")
print(f"trap depth = {trap_depth:.2f} eV")
print(f"traps per site that halve mobility = {half_fraction:.3e}")
print(f"chosen traps per site = {trap_fraction:.1e}")
print(f"trap mobility factor = "
      f"{trap_factor(trap_fraction, trap_depth):.4f}")
print(f"mobility with traps = "
      f"{mu * trap_factor(trap_fraction, trap_depth):.3e} cm2/Vs")
print("verified")
```

It prints:

```
hop length a = 0.30 nm
barrier E = 0.200 eV
prefactor nu per neighbour = 1.00e+13 1/s
temperature T = 300.0 K
thermal energy kT = 0.025852 eV
ratio E/kT = 7.7363 (no unit)
Boltzmann factor = 4.3666e-04 (no unit)
hop rate per neighbour = 4.3666e+09 1/s
mean dwell time = 38.17 ps
vibration time 1/nu = 0.100 ps
diffusion coefficient D = 3.9300e-06 cm2/s
simulated D / (a^2 Gamma) = 1.0003 (no unit)
mobility prefactor = 0.3481 cm2/Vs
mobility at 300 K = 1.5202e-04 cm2/Vs
mobility at 300 K, SI = 1.5202e-08 m2/Vs
mobility from weak-field drift = 1.5202e-04 cm2/Vs
mobility if nu is total escape prefactor = 2.534e-05 cm2/Vs
band-transport scale e a^2/hbar = 1.367 cm2/Vs
apparent activation of mobility = 0.1741 eV
mobility factor for 0.05 eV change = 6.918
barrier giving 1e-4 cm2/Vs = 0.2108 eV
mobility at 358 K = 4.4614e-04 cm2/Vs
ratio of mobilities 358 K/300 K = 2.935
reorganization energy lambda = 0.800 eV
at 1 MV/cm: eFa = 0.030 eV, x = 0.580, v/(mu F) = 1.046
at 5 MV/cm: eFa = 0.150 eV, x = 2.901, v/(mu F) = 2.382
at 10 MV/cm: eFa = 0.300 eV, x = 5.802, v/(mu F) = 9.611
film thickness = 5.0 nm
drift time across film at 1 MV/cm = 3.146 ns
soft mode quantum h nu = 0.04136 eV
soft mode tunnelling factor = 1.562
stiff mode quantum (rough) = 0.130 eV
stiff mode tunnelling factor (rough) = 22.31
coupling J matching nu = 0.02311 eV
adiabatic barrier lowering, isolated pair = 0.02244 eV
rate factor from this lowering = 2.382
site disorder sigma = 0.050 eV
disorder mobility factor, mean = 0.241 (8 samples)
disorder factor, sample spread = 0.031
mobility with disorder = 3.670e-05 cm2/Vs
small lattice: network factor = 0.37805
small lattice: master-equation factor = 0.37805
trap depth = 0.40 eV
traps per site that halve mobility = 1.907e-07
chosen traps per site = 1.0e-05
trap mobility factor = 0.0187
mobility with traps = 2.844e-06 cm2/Vs
verified
```
